# Cohesive-element simulation of oxide-scale delamination: mesh and viscosity errors: a program that tests the result

```python
# Delamination of a compressed oxide scale by cohesive interface elements.
# Results under test:
#  (1) critical strain e_c obeys C e_c^2/2 = Gamma, fracture length ell = C e_c/tau_m;
#  (2) elements of size a >= (1-beta) ell give a false toughness beta*r*Gamma,
#      where r + 1/r - 2 = (a/ell)^2/beta;
#  (3) on a fine mesh, a small interface viscosity eta raises the toughness read
#      at crack length L by
#      about sqrt(2 eta I L C e_c rate), I = integral of (slip gradient)^2 dx.
# Symbols: C = plane-strain modulus * scale thickness, slip = sliding of scale
# on substrate, tau_m = peak shear traction at slip d0, zero traction at df,
# beta = d0/df, Gamma = tau_m df/2, G = C e^2/2 for mismatch strain e.
# Units: um, MPa, s; therefore MPa*um = N/m = J/m^2.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg.lapack import dptsv

# Rough values for a NiO scale on a strong nickel-base alloy
young, poisson, thick = 200e3, 0.30, 10.0
Gamma, tau_m, beta = 5.0, 50.0, 0.10
rate = 1e-5
modulus = young / (1 - poisson**2)
C = modulus * thick
df = 2 * Gamma / tau_m
d0 = beta * df
rise, fall = tau_m / d0, tau_m / (df - d0)
e_c = np.sqrt(2 * Gamma / C)
ell = C * e_c / tau_m
L = 10 * ell


def traction(slip):
    return np.maximum(np.minimum(rise * slip, fall * (df - slip)), 0.0)


def travelling_wave(eta_speed):
    """Integrate C q dq/dslip = traction + eta V q; q = -d(slip)/dx.
    Returns flank strain, integral of q^2 dx, softening length."""
    p = (eta_speed + np.sqrt(eta_speed**2 + 4 * C * rise)) / (2 * C)

    def rhs(slip, y):
        q = y[0]
        return [(fall * (df - slip) + eta_speed * q) / (C * q), q, 1 / q]

    sol = solve_ivp(rhs, (d0, df), [p * d0, p * d0**2 / 2, 0.0],
                    rtol=1e-10, atol=1e-14)
    assert sol.success
    return sol.y[:, -1]


# Closed forms for the slow crack against the integrated differential equation
soft_len = ell * np.sqrt(1 - beta) * np.arcsin(np.sqrt(1 - beta))
I_slow = e_c**2 * (soft_len / 2 + ell * (1 - beta) * np.sqrt(beta) / 2
                   + ell * beta**1.5 / 2)
e_ode, I_ode, len_ode = travelling_wave(0.0)
assert abs(e_ode / e_c - 1) < 1e-6
assert abs(I_ode / I_slow - 1) < 1e-6
assert abs(len_ode / soft_len - 1) < 1e-6


def tail_ratio(a_rel):
    x = a_rel**2 / beta
    return 1 + x / 2 + np.sqrt(x + x**2 / 4)


def mesh_equilibria(a_rel):
    """All crack equilibria of the discrete chain over one lattice period.
    Returns max G/Gamma, min G/Gamma and the loop mean of G/Gamma."""
    a, r = a_rel * ell, tail_ratio(a_rel)
    cur = np.linspace(d0 / r, d0, 4001)
    prev = cur / r
    for _ in range(int(2 / a_rel) + 4):
        prev, cur = cur, 2 * cur - prev + a**2 / C * traction(cur)
    assert prev.min() >= df
    strain = (cur - prev) / a
    G = C * strain**2 / 2
    s = cur / strain
    assert abs((s[-1] - s[0]) / a - 1) < 1e-6
    mean = np.sum((G[1:] + G[:-1]) / 2 * np.diff(s)) / a
    return G.max() / Gamma, G.min() / Gamma, mean / Gamma


mesh_sizes = [2.0, 1.0, 0.5, 0.25, 0.125]
mesh_table = {m: mesh_equilibria(m) for m in mesh_sizes}
for high, low, mean in mesh_table.values():
    assert high >= 1 - 1e-4 and low <= 1 + 1e-4
    assert abs(mean - 1) < 1e-3
for m in (0.95, 1.0, 1.5, 2.0, 4.0):
    assert abs(mesh_equilibria(m)[0] / (beta * tail_ratio(m)) - 1) < 1e-6
flat = mesh_equilibria(1 - beta)
assert flat[0] - flat[1] < 1e-6
scan = np.linspace(0.1, 0.89, 80)
scan_peak = np.array([mesh_equilibria(m)[0] for m in scan])
assert mesh_table[0.125][0] < 1.02


def simulate(a_rel, eta, e_start, strain_rate, n_stop, dt_frac=0.2):
    """Finite-element run from zero slip until node n_stop breaks.
    Returns (final strain, breaking times, ran); ran is False on arrest."""
    a = a_rel * ell
    n = n_stop + int(np.ceil(8 / a_rel)) + 3
    k = C / a
    weight = np.full(n, a)
    weight[0] = a / 2
    base = np.full(n, 2 * k)
    base[0] = k
    off = np.full(n - 1, -k)
    dt = dt_frac * eta / fall
    slip = np.zeros(n)
    times, t = [], 0.0
    for _ in range(150000):
        t += dt
        e = e_start + strain_rate * t
        bonded = slip < df
        slope = np.where(slip < d0, rise, -fall) + eta / dt
        diag = base + weight * np.where(bonded, slope, 0.0)
        force = -base * slip - weight * traction(slip)
        force[1:] += k * slip[:-1]
        force[:-1] += k * slip[1:]
        force[0] += C * e
        out = dptsv(diag, off, force)
        assert out[-1] == 0          # matrix positive definite
        step = np.asarray(out[-2]).ravel()
        # no appreciable back-slip: the unloading branch is never needed
        assert step[bonded].min() > -1e-3 * df
        slip = slip + step
        while len(times) <= n_stop and slip[len(times)] >= df:
            times.append(t)
        if len(times) > n_stop:
            return e, times, True
        if strain_rate == 0 and np.abs(step).max() < 1e-10 * df:
            return e, times, False
    raise AssertionError("run neither finished nor arrested")


# Viscosity for a 5 percent overshoot according to the leading-order law
target = 0.05
eta_ref = (target * Gamma)**2 / (2 * I_slow * L * C * e_c * rate)

# The crack arrests below the mesh barrier and runs above it
for m in (2.0, 0.5):
    e_peak = e_c * np.sqrt(mesh_table[m][0])
    n_L = int(round(10 / m))
    assert not simulate(m, eta_ref, 0.99 * e_peak, 0.0, n_L)[2]
    assert simulate(m, eta_ref, 1.01 * e_peak, 0.0, n_L)[2]

# Crack speed at constant strain
e_hold = 1.05 * e_c
_, times, ran = simulate(0.1, eta_ref, e_hold, 0.0, 100, 0.1)
assert ran
speed = 50 * 0.1 * ell / (times[100] - times[50])
e_wave, I_wave, _ = travelling_wave(eta_ref * speed)
assert abs(C * e_wave**2 / 2 / (Gamma + eta_ref * speed * I_wave) - 1) < 1e-6
assert abs((e_wave / e_hold)**2 - 1) < 0.01
speed_law = (C * e_hold**2 / 2 - Gamma) / (eta_ref * I_slow)
assert abs(speed / speed_law - 1) < 0.10


def apparent_toughness(a_rel, eta, barrier):
    e_ref = e_c * np.sqrt(barrier)
    e_start = max(0.0, e_ref - rate * 600 * eta / fall)
    e_end, _, done = simulate(a_rel, eta, e_start, rate, int(round(10 / a_rel)))
    assert done
    return C * e_end**2 / 2


factors = [1, 4, 16, 400]
G_visc = [apparent_toughness(0.1, f * eta_ref, 1.0) for f in factors]
predicted = [np.sqrt(2 * f * eta_ref * I_slow * L * C * e_c * rate)
             for f in factors]
for G, over in list(zip(G_visc, predicted))[:3]:
    # leading-order law: edge start-up and finite speed are left out of it
    assert abs((G - Gamma) / over - 1) < 0.25
G_extrap = 2 * G_visc[0] - G_visc[1]
assert abs(G_extrap / Gamma - 1) < 0.02
assert G_visc[3] > 1.5 * Gamma

# Small viscosity does not remove the error of a coarse mesh
coarse_peak = mesh_table[2.0][0]
G_coarse = [apparent_toughness(2.0, f * eta_ref, coarse_peak) for f in (1, 16)]
assert abs(G_coarse[0] / (coarse_peak * Gamma) - 1) < 0.03

# Sizes of neglected or easily forgotten effects (rough inputs)
mismatch, cooling = 1e-6, 880.0
alloy_yield, density, friction = 800.0, 6700.0, 1.0
residual = (1 + poisson) * mismatch * cooling
shear_mod = young / (2 * (1 + poisson))
scale_shear = tau_m * thick / (3 * shear_mod)
substrate_strain = 2 * C * e_c / (np.pi * modulus * soft_len)
normal_traction = thick / 2 * tau_m / (ell * np.sqrt(beta))
buckle_width = 2 * np.pi * thick / np.sqrt(12 * e_c)
friction_factor = (1 + friction * L / (C * e_c))**2
sound = np.sqrt(modulus * 1e6 / density)

print(f"Young modulus {young/1e3:.0f} GPa, Poisson ratio {poisson:.2f}")
print(f"plane-strain modulus {modulus/1e3:.1f} GPa")
print(f"scale thickness {thick:.0f} um, C = {C:.4g} N/m")
print(f"input toughness Gamma {Gamma:.2f} J/m2")
print(f"peak traction {tau_m:.0f} MPa, beta {beta:.2f}")
print(f"slips d0 {d0*1e3:.0f} nm, df {df*1e3:.0f} nm")
print(f"critical strain e_c {100*e_c:.4f} %")
print(f"critical scale stress {modulus*e_c:.0f} MPa")
print(f"fracture length ell {ell:.1f} um")
print(f"softening length {soft_len:.1f} um")
print(f"elastic decay length {ell*np.sqrt(beta):.1f} um")
print(f"integral I {I_slow:.3e} um")
print("mesh: a/ell, a (um), max G/Gamma, min G/Gamma, loop mean")
for m in mesh_sizes:
    hi, lo, mean = mesh_table[m]
    print(f"  {m:.3f} {m*ell:6.1f} {hi:.4f} {lo:.4f} {mean:.5f}")
print(f"tail ratio r at a = 2 ell: {tail_ratio(2.0):.3f}")
print(f"largest barrier-free mesh a = {(1-beta)*ell:.1f} um")
print(f"worst max G/Gamma for 0.1 <= a/ell <= 0.89: {scan_peak.max():.4f}")
print(f"  found at a/ell = {scan[scan_peak.argmax()]:.2f}")
print(f"strain rate {rate:.0e} 1/s, read-out length L {L:.0f} um")
print(f"viscosity for 5 % overshoot {eta_ref:.3f} MPa s/um")
print(f"time-step bound at that viscosity {eta_ref/fall*1e3:.2f} ms")
print(f"speed at 1.05 e_c: simulated {speed:.1f} um/s")
print(f"speed at 1.05 e_c: small-excess law {speed_law:.1f} um/s")
print("viscosity (MPa s/um), simulated G, predicted G (J/m2), a = ell/10")
for f, G, over in zip(factors, G_visc, predicted):
    print(f"  {f*eta_ref:9.3f} {G:.3f} {Gamma+over:.3f}")
print(f"extrapolated to zero viscosity {G_extrap:.3f} J/m2")
print(f"coarse mesh a = 2 ell, low viscosity: G {G_coarse[0]:.2f} J/m2")
print(f"coarse mesh a = 2 ell, 16x viscosity: G {G_coarse[1]:.2f} J/m2")
print(f"rough expansion mismatch {mismatch:.0e} 1/K, cooling {cooling:.0f} K")
print(f"residual strain / e_c {residual/e_c:.3f}")
print(f"G/Gamma if residual strain is forgotten {(1-residual/e_c)**2:.3f}")
print(f"flank friction {friction:.0f} MPa multiplies G by {friction_factor:.3f}")
print(f"substrate strain / e_c, line-force estimate (peak is about twice this) {substrate_strain/e_c:.3f}")
print(f"scale shear slip / d0 {scale_shear/d0:.3f}")
print(f"peak tensile normal traction from bending {normal_traction:.1f} MPa")
print(f"alloy stress at e_c {modulus*e_c:.0f} MPa, yield {alloy_yield:.0f} MPa")
print(f"interior flaw width that buckles at e_c {buckle_width:.0f} um")
print(f"rough density {density:.0f} kg/m3, scale sound speed {sound:.0f} m/s")
print("OK")
```

Output:

```
Young modulus 200 GPa, Poisson ratio 0.30
plane-strain modulus 219.8 GPa
scale thickness 10 um, C = 2.198e+06 N/m
input toughness Gamma 5.00 J/m2
peak traction 50 MPa, beta 0.10
slips d0 20 nm, df 200 nm
critical strain e_c 0.2133 %
critical scale stress 469 MPa
fracture length ell 93.8 um
softening length 111.1 um
elastic decay length 29.6 um
integral I 3.202e-04 um
mesh: a/ell, a (um), max G/Gamma, min G/Gamma, loop mean
  2.000  187.5 4.1976 0.2384 1.00000
  1.000   93.8 1.1916 0.8393 1.00000
  0.500   46.9 1.0411 0.9605 1.00000
  0.250   23.4 1.0165 0.9838 1.00000
  0.125   11.7 1.0043 0.9958 1.00000
tail ratio r at a = 2 ell: 41.976
largest barrier-free mesh a = 84.4 um
worst max G/Gamma for 0.1 <= a/ell <= 0.89: 1.1575
  found at a/ell = 0.73
strain rate 1e-05 1/s, read-out length L 938 um
viscosity for 5 % overshoot 2.220 MPa s/um
time-step bound at that viscosity 7.99 ms
speed at 1.05 e_c: simulated 694.1 um/s
speed at 1.05 e_c: small-excess law 720.9 um/s
viscosity (MPa s/um), simulated G, predicted G (J/m2), a = ell/10
      2.220 5.255 5.250
      8.881 5.516 5.500
     35.523 6.065 6.000
    888.084 11.686 10.000
extrapolated to zero viscosity 4.993 J/m2
coarse mesh a = 2 ell, low viscosity: G 21.03 J/m2
coarse mesh a = 2 ell, 16x viscosity: G 21.44 J/m2
rough expansion mismatch 1e-06 1/K, cooling 880 K
residual strain / e_c 0.536
G/Gamma if residual strain is forgotten 0.215
flank friction 1 MPa multiplies G by 1.440
substrate strain / e_c, line-force estimate (peak is about twice this) 0.057
scale shear slip / d0 0.108
peak tensile normal traction from bending 8.4 MPa
alloy stress at e_c 469 MPa, yield 800 MPa
interior flaw width that buckles at e_c 393 um
rough density 6700 kg/m3, scale sound speed 5727 m/s
OK
```
